\section*{Question}

\textbf{Where does the closed form of the second-order exchange energy come from?}

I am studying the high-density expansion of the correlation energy of the three-dimensional electron gas. Its constant term contains the second-order exchange energy, a nine-dimensional integral to which the Onsager--Mittag--Stephen formula assigns the value $\frac16\ln2-3\zeta(3)/(4\pi^2)$ hartree per electron. How is this derived? Why is the integral finite despite its singular denominators, and why does it depend on neither density nor spin polarisation? I would also like to check it by Monte Carlo sampling, but the momenta run to infinity and my sample points have to lie in a finite cell.

\section*{Answer}

The four momenta of the exchange term form a parallelogram. Its symmetry reduces the integral to a part with two occupation numbers and a part with three, and both can be evaluated in closed form.

\subsection*{1. Premises and the integral}

We use Hartree atomic units. A periodic box of volume $V$ holds $N_e$ electrons and a uniform neutralising background, so the interaction $v$ has the matrix element $4\pi/(Vq^2)$ for a momentum transfer $\mathbf q\neq0$ and none for $\mathbf q=0$. The unperturbed Hamiltonian is the kinetic energy. In the unperturbed state the electrons of spin $\sigma$ fill a sphere of radius $k_\sigma$. We take $V\to\infty$ at fixed density, so each momentum sum becomes $V\int d^3k/(2\pi)^3$ and
\begin{equation}\label{density}
\frac{N_e}{V}=\frac{3}{4\pi r_s^3}=\sum_\sigma\frac{k_\sigma^3}{6\pi^2}.
\end{equation}
Momentum conservation forbids single excitations. Second-order Rayleigh--Schr\"odinger theory therefore gives
\begin{equation}
E^{(2)}=-\frac14\sum_{ijab}\frac{\left|\langle ab|v|ij\rangle-\langle ab|v|ji\rangle\right|^2}{\Delta},
\end{equation}
where $i,j$ are occupied spin orbitals, $a,b$ are empty ones and $\Delta$ is the kinetic energy of the excitation. The two squares in the numerator form the direct term. The cross product is the exchange term, $E_{2x}=\frac12\sum\langle ab|v|ij\rangle\langle ab|v|ji\rangle/\Delta$. The interaction conserves the spin of each electron, so this product vanishes unless all four spins are equal.

Call the holes $\mathbf k_1,\mathbf k_3$ and the particles $\mathbf k_2,\mathbf k_4$. With direct transfer $\mathbf q$ and exchange transfer $\mathbf p$, momentum conservation gives
\begin{equation}
\mathbf k_1=\mathbf k,\quad \mathbf k_2=\mathbf k+\mathbf q,\quad \mathbf k_3=\mathbf k+\mathbf q+\mathbf p,\quad \mathbf k_4=\mathbf k+\mathbf p,
\end{equation}
and $\Delta=\frac12(k_2^2+k_4^2-k_1^2-k_3^2)=-\mathbf q\cdot\mathbf p$.

For each spin, measure momenta in units of $k_\sigma$. The nine integrations supply $k_\sigma^9$ and the denominators $k_\sigma^{-6}$. Let $n_i$ be 1 for $k_i<1$ and 0 otherwise. Then
\begin{equation}
E_{2x}=\frac12\left(\frac{4\pi}{V}\right)^2\frac{V^3}{(2\pi)^9}\,X\sum_\sigma k_\sigma^3,
\end{equation}
\begin{equation}\label{X}
X=\int d^3k\,d^3q\,d^3p\;\frac{n_1n_3(1-n_2)(1-n_4)}{q^2p^2\,\Delta}.
\end{equation}
On dividing by $N_e$ from \eqref{density}, the sum over spins cancels:
\begin{equation}\label{eps}
\varepsilon_{2x}=\frac{E_{2x}}{N_e}=\frac{3X}{32\pi^5}.
\end{equation}
Since $X$ contains no parameter, $\varepsilon_{2x}$ is independent of $r_s$ and of the spin polarisation.

\subsection*{2. The integral is finite}

Where the numerator of \eqref{X} is nonzero,
\begin{equation}
2\Delta=(k_2^2-1)+(k_4^2-1)+(1-k_1^2)+(1-k_3^2)
\end{equation}
is a sum of four non-negative terms. The integrand is therefore non-negative, and $\mathbf k$ lies in the shell $1-2\Delta<k^2<1$, whose volume is at most $4\pi\Delta$. This volume cancels the energy denominator. The $\mathbf k$ integral is at most $4\pi/(q^2p^2)$, which is integrable over any bounded region of $\mathbf q$ and $\mathbf p$.

Both holes lie in the unit sphere, so $|\mathbf q+\mathbf p|<2$, and the region $q<4$ is bounded. For $q>4$ the same inequality gives $p>q/2$ and $\Delta=q^2-\mathbf q\cdot(\mathbf q+\mathbf p)>q^2/2$. The integrand is then below $8/q^6$, with $\mathbf k$ and $\mathbf p$ confined to fixed finite volumes, and the $\mathbf q$ integral converges. Hence $0<X<\infty$.

\subsection*{3. Splitting the numerator}

Before expanding the numerator we introduce a regulator. Let $\mu$ be the cosine of the angle between $\mathbf q$ and $\mathbf p$. Restrict the transfers to $q,p>\delta$ and multiply the integrand by $\mu^2/(\mu^2+\eta^2)$. With $\Omega,\Omega'$ the directions of $\mathbf q,\mathbf p$, this replaces
\begin{equation}
\frac{d^3q\,d^3p}{q^2p^2\Delta}\;\to\;-\frac{dq}{q}\frac{dp}{p}\,d\Omega\,d\Omega'\,K(\mu),\qquad K(\mu)=\frac{\mu}{\mu^2+\eta^2}.
\end{equation}
By monotone convergence the regulated integral tends to $X$ as $\delta,\eta\to0$. Now write
\begin{equation}
n_1n_3(1-n_2)(1-n_4)=n_1n_3-n_1n_2n_3-n_1n_3n_4+n_1n_2n_3n_4 .
\end{equation}
Each term contains $n_1n_3$, so the large-$q$ estimate applies to it, and each regulated integral converges absolutely.

The substitution $(\mathbf k,\mathbf q)\to(\mathbf k+\mathbf q,-\mathbf q)$ interchanges the labels $1\leftrightarrow2$ and $3\leftrightarrow4$ and reverses the sign of $K$. The term with four factors thus equals its own negative and vanishes. The same substitution turns $n_1n_2n_3$ into $n_1n_2n_4$ with a change of sign. The two terms with three factors are equal, by the symmetry $\mathbf q\leftrightarrow\mathbf p$. This leaves $X=X_2-2X_3$, where, in the limit $\delta,\eta\to0$,
\begin{align}
X_2&=-\int d^3k\,\frac{dq}{q}\frac{dp}{p}\,d\Omega\,d\Omega'\,K(\mu)\,n_1n_3,\\
X_3&=\int d^3k\,\frac{dq}{q}\frac{dp}{p}\,d\Omega\,d\Omega'\,K(\mu)\,n_1n_2n_4 .
\end{align}

\subsection*{4. The part with two occupation numbers}

The $\mathbf k$ integral of $n_1n_3$ is the overlap volume $S(|\mathbf q+\mathbf p|)$ of two unit spheres whose centres are $|\mathbf q+\mathbf p|$ apart. It is continuous and decreases from $S(0)=4\pi/3$ to zero at separation 2. The angular integrals give $8\pi^2\int d\mu$.

Put $q=\rho\cos(\psi/2)$ and $p=\rho\sin(\psi/2)$ with $0<\psi<\pi$. Then $dq\,dp/(qp)=d\rho\,d\psi/(\rho\sin\psi)$ and $|\mathbf q+\mathbf p|^2=\rho^2(1+\mu\sin\psi)$. Pairing $\mu$ with $-\mu$ makes the integrand non-negative, because $S$ decreases, so monotone convergence removes the regulator:
\begin{equation}
X_2=8\pi^2\int_0^1\frac{d\mu}{\mu}\int_0^\pi\frac{d\psi}{\sin\psi}\int_0^\infty\frac{d\rho}{\rho}\,\bigl[S(a_-\rho)-S(a_+\rho)\bigr],
\end{equation}
with $a_\pm=\sqrt{1\pm\mu\sin\psi}$. Frullani's theorem, for a continuous function that vanishes at infinity, gives the $\rho$ integral as $S(0)\ln(a_+/a_-)=S(0)\operatorname{artanh}(\mu\sin\psi)$. Next,
\begin{equation}
\int_0^\pi\frac{\operatorname{artanh}(\mu\sin\psi)}{\sin\psi}\,d\psi=\pi\arcsin\mu,
\end{equation}
since both sides vanish at $\mu=0$ and both have the derivative $\pi/\sqrt{1-\mu^2}$. Finally, $\mu=\sin\theta$ and an integration by parts turn $\int_0^1\arcsin\mu\,d\mu/\mu$ into Euler's integral $-\int_0^{\pi/2}\ln\sin\theta\,d\theta=\frac\pi2\ln2$. Therefore
\begin{equation}\label{X2}
X_2=\frac{16\pi^5}{3}\ln2 .
\end{equation}

\subsection*{5. The part with three occupation numbers}

In $X_3$ the point $\mathbf k$ lies inside the unit sphere, and $\mathbf q$ and $\mathbf p$ run independently from that point to the surface. Let $x$ be the cosine of the angle between $\mathbf q$ and $-\mathbf k$, and $x'$ the corresponding cosine for $\mathbf p$. Define $c=\sqrt{1-k^2}$ and $s=k/c$. Solving $|\mathbf k+\mathbf q|=1$ for $q$ gives the distance to the surface,
\begin{equation}
L(x)=kx+\sqrt{c^2+k^2x^2}=c\,e^{g(x)},\qquad g(x)=\operatorname{arsinh}(sx).
\end{equation}
The $q$ integral is $\ln[\max(L,\delta)/\delta]$. The kernel $K$ is odd under reversal of either direction, so the part of this logarithm that is even in $x$ drops out. The odd part tends to $g(x)$ as $\delta\to0$ and is bounded in modulus by $\operatorname{artanh}k$, whose square is integrable. By dominated convergence the two radial integrals may be replaced by $g(x)g(x')$.

If $\phi$ is the relative azimuth about $\mathbf k$, then $\mu=xx'+B\cos\phi$ with $B^2=(1-x^2)(1-x'^2)$. Since $K=\operatorname{Re}\,(\mu+i\eta)^{-1}$, the residue theorem gives
\begin{equation}
\int_0^{2\pi}K\,d\phi=\operatorname{Re}\frac{2\pi}{\sqrt{(xx'+i\eta)^2-B^2}},
\end{equation}
on the branch where the root tends to $xx'+i\eta$ as $B\to0$. The modulus is at most $2\pi|x^2+x'^2-1|^{-1/2}$, which is integrable, so we may let $\eta\to0$ under the remaining integrals. The limit is $2\pi\operatorname{sgn}(xx')\,W(x,x')$, where
\begin{equation}
W(x,x')=\begin{cases}(x^2+x'^2-1)^{-1/2},&x^2+x'^2>1,\\0,&\text{otherwise.}\end{cases}
\end{equation}
The other azimuth gives $2\pi$, the direction of $\mathbf k$ gives $4\pi$, and the four quadrants of $(x,x')$ contribute equally. Thus
\begin{equation}\label{X3}
X_3=64\pi^3T,\qquad T=\int_0^1k^2j(k)\,dk,\qquad j(k)=\int_0^1\!\!\int_0^1W\,g(x)g(x')\,dx\,dx'.
\end{equation}

\subsection*{6. Reducing $T$ to a single integral}

We need three integrals of $W$. The substitution $t^2=x^2+x'^2-1$, with $0<t<x$, gives the first two:
\begin{align}
\int_0^1W\,dx'&=\int_0^x\frac{dt}{\sqrt{1-x^2+t^2}}=\operatorname{artanh}x,\label{W1}\\
\int_0^1W\,s\,\partial_sg(x')\,dx'&=\int_0^x\frac{s\,dt}{\sqrt{1+s^2(1-x^2+t^2)}}=\operatorname{artanh}(kx).\label{W2}
\end{align}
For the third, use the symmetry of $W$ to take $x'=tx$ with $t<1$. The integral of $xW$ over $x$ at fixed $t$ is $t/(1+t^2)$, so
\begin{equation}\label{W3}
\int_0^1\!\!\int_0^1W\ln^2\frac{x}{x'}\,dx\,dx'=2\int_0^1\frac{t\ln^2t}{1+t^2}\,dt=\frac38\zeta(3).
\end{equation}
The last step integrates the geometric series term by term and uses $\sum_{m\ge1}(-1)^{m-1}/m^3=\frac34\zeta(3)$.

Now integrate $T$ by parts up to a limit $k_0<1$, and put $c_0=\sqrt{1-k_0^2}$:
\begin{equation}\label{parts}
3T=\lim_{k_0\to1}\left[k_0^3\,j(k_0)-\int_0^{k_0}k^3\,\frac{dj}{dk}\,dk\right].
\end{equation}
In the boundary term, $g(x)$ approaches $\ln(2x/c_0)$. The remainder is of order $(c_0/x)^2$ for $x>c_0$ and logarithmic for $x<c_0$. After integration this remainder, and the replacement of $k_0$ by 1, contribute at most $c_0$ times a power of $|\ln c_0|$, which we write as $o(1)$. Apply $ab=\frac12(a^2+b^2)-\frac12(a-b)^2$ to the two logarithms. Equations \eqref{W1} and \eqref{W3} then give
\begin{equation}\label{boundary}
k_0^3\,j(k_0)=\int_0^1\operatorname{artanh}x\,\ln^2\frac{2x}{c_0}\,dx-\frac{3}{16}\zeta(3)+o(1).
\end{equation}

For the other term, the symmetry of $W$ and \eqref{W2} give
\begin{equation}
s\frac{dj}{ds}=2\int_0^1\operatorname{arsinh}(sx)\operatorname{artanh}(kx)\,dx,\qquad \frac{ds}{s}=\frac{dk}{kc^2}.
\end{equation}
Put $y=kx$ and exchange the order of integration, so that $k$ runs from $y$ to $k_0$. At fixed $y$ the variable $t=y/c$ obeys $dt/t=k\,dk/c^2$. Hence
\begin{equation}
\int_0^{k_0}k^3\frac{dj}{dk}\,dk=2\int_0^{k_0}\operatorname{artanh}y\left[G\!\left(\frac{y}{c_0}\right)-G\!\left(\frac{y}{\sqrt{1-y^2}}\right)\right]dy,
\end{equation}
where $G(z)=\int_0^z\operatorname{arsinh}t\,dt/t$. A hyperbolic substitution shows that
\begin{equation}\label{G}
G(\sinh\tau)=\int_0^\tau t\coth t\,dt=\frac{\tau^2}{2}+\int_0^\tau\frac{2t\,dt}{e^{2t}-1}.
\end{equation}
The last integral tends to $\pi^2/12$, so $G(z)=\frac12\ln^2(2z)+\pi^2/12+O(z^{-2})$ at large $z$. The remainder is estimated as before. With $\int_0^1\operatorname{artanh}y\,dy=\ln2$ we obtain
\begin{equation}\label{bulk}
\int_0^{k_0}k^3\frac{dj}{dk}\,dk=\int_0^1\operatorname{artanh}y\,\ln^2\frac{2y}{c_0}\,dy+\frac{\pi^2}{6}\ln2-2U+o(1),
\end{equation}
where $y=\tanh\tau$ brings the last integral to the form $U=\int_0^\infty\tau\operatorname{sech}^2\tau\,G(\sinh\tau)\,d\tau$. The divergent integrals in \eqref{boundary} and \eqref{bulk} are identical and cancel in \eqref{parts}:
\begin{equation}\label{T}
3T=2U-\frac{\pi^2}{6}\ln2-\frac{3}{16}\zeta(3).
\end{equation}

\subsection*{7. The last integral and the result}

The antiderivative of $\tau\operatorname{sech}^2\tau$ that vanishes at infinity is $\tau\tanh\tau-\ln(2\cosh\tau)$. Integration by parts with \eqref{G} gives
\begin{equation}
U=\int_0^\infty\tau\coth\tau\,\bigl[\ln(2\cosh\tau)-\tau\tanh\tau\bigr]\,d\tau .
\end{equation}
With $z=e^{-2\tau}$ we have $\ln(2\cosh\tau)=\tau+\ln(1+z)$ and $\coth\tau=1+2z/(1-z)$. The integrand becomes
\begin{equation}
\frac{2\tau^2z}{1-z}+\tau\ln(1+z)+\frac{2\tau z}{1-z}\ln(1+z).
\end{equation}
Expanded in powers of $z$, the first two terms integrate to $\frac12\zeta(3)$ and $\frac3{16}\zeta(3)$. The third gives $Y/2$, where
\begin{equation}
Y=-\int_0^1\frac{\ln z\,\ln(1+z)}{1-z}\,dz .
\end{equation}
Insert $\ln(1+z)=\int_0^1z\,dt/(1+zt)$ and use
\begin{equation}
\frac{z}{(1-z)(1+zt)}=\frac1{1+t}\left[\frac1{1-z}-\frac1{1+zt}\right].
\end{equation}
The $z$ integral can be done term by term. In terms of the dilogarithm $\operatorname{Li}_2(y)=\sum_{m\ge1}y^m/m^2$,
\begin{equation}
Y=\int_0^1\left[\frac{\pi^2}{6}+\frac{\operatorname{Li}_2(-t)}{t}\right]\frac{dt}{1+t}
=\frac{\pi^2}{4}\ln2-\frac34\zeta(3)-\int_0^1\frac{\ln^2(1+t)}{t}\,dt .
\end{equation}
The second equality follows on splitting $1/[t(1+t)]$ into $1/t-1/(1+t)$ and integrating the second piece by parts, with $\operatorname{Li}_2(-1)=-\pi^2/12$. For the remaining integral use
\begin{equation}
\ln^2(1+t)=\tfrac12\ln^2(1-t^2)+\tfrac12\ln^2\frac{1-t}{1+t}-\ln^2(1-t).
\end{equation}
In each term on the right, take the argument of the logarithm as the new variable and expand the resulting denominator. With weight $dt/t$, the three squared logarithms integrate to $\zeta(3)$, $\frac72\zeta(3)$ and $2\zeta(3)$, so the combination is $\frac14\zeta(3)$. Working back through $Y$, $U$ and \eqref{T},
\begin{equation}
Y=\frac{\pi^2}{4}\ln2-\zeta(3),\qquad U=\frac{\pi^2}{8}\ln2+\frac{3}{16}\zeta(3),\qquad T=\frac{\pi^2}{36}\ln2+\frac{\zeta(3)}{16}.
\end{equation}
Equations \eqref{X2} and \eqref{X3} now give
\begin{equation}
X=X_2-128\pi^3T=\frac{16\pi^5}{9}\ln2-8\pi^3\zeta(3)=78.926,
\end{equation}
and \eqref{eps} gives the Onsager--Mittag--Stephen result,
\begin{equation}\label{result}
\boxed{\;\varepsilon_{2x}=\frac{\ln2}{6}-\frac{3\zeta(3)}{4\pi^2}=0.024179\ \text{hartree}\;}
\end{equation}
It holds at any density and polarisation for the infinite three-dimensional gas with Coulomb interaction, quadratic dispersion and sharp Fermi spheres.

\subsection*{8. The constant term of the unpolarised gas}

For the unpolarised gas, $k_F=(9\pi/4)^{1/3}/r_s$. Take as a further premise the Gell-Mann--Brueckner form of the high-density correlation energy, $\varepsilon_c=\varepsilon_{\rm ring}+\varepsilon_{2x}$. The ring sum contains the direct term and is given by the random-phase formula
\begin{equation}
\varepsilon_{\rm ring}=\frac{12}{\pi^3\lambda^2}\int_0^\infty\!du\int_0^\infty\!dz\,z^3\left[\ln\left(1+\frac{\lambda f}{z^2}\right)-\frac{\lambda f}{z^2}\right],
\end{equation}
\begin{equation}
f(z,u)=\frac1{4z}\int_{-1}^1\frac{(1-x^2)(z+x)}{(z+x)^2+u^2}\,dx .
\end{equation}
Here $\lambda=1/(\pi k_F)$, $z=q/(2k_F)$, $u$ is the imaginary frequency divided by $qk_F$, and $f$ is the normalised Lindhard function.

Split the $z$ integral at $z_0$, with $\sqrt\lambda\ll z_0\ll1$. Below $z_0$, $f$ tends to $R(u)=1-u\arctan(1/u)$, and the integral tends to $\frac14\lambda^2R^2[\ln(\lambda R/z_0^2)-\frac12]$. Above $z_0$, expanding the logarithm gives the integrand $-\lambda^2f^2/(2z)$. The terms in $\ln z_0$ cancel. With $A(z)=\int_0^\infty f^2du$ and the unit step $\Theta$, the terms that survive as $r_s\to0$ are
\begin{equation}
\varepsilon_{\rm ring}\simeq\frac{3}{\pi^3}\int_0^\infty R^2\left[\ln(\lambda R)-\tfrac12\right]du-\frac{6}{\pi^3}\int_0^\infty\frac{A(z)-A(0)\Theta(1-z)}{z}\,dz .
\end{equation}
Quadrature gives the coefficient of $\ln r_s$ as $0.0311$ hartree and the ring constant as $-0.0711$ hartree. Being independent of $r_s$, the exchange term leaves the logarithm unchanged and makes the constant term of $\varepsilon_c$
\begin{equation}
-0.0711+0.0242=-0.0469\ \text{hartree}.
\end{equation}

\subsection*{9. Monte Carlo evaluation in a finite cell}

We map the whole domain of \eqref{X} onto the cell $[0,1]^9$ in such a way that the integrand is bounded. The symmetry $\mathbf q\leftrightarrow\mathbf p$ and the identity $1/(q^2p^2)=(q^{-2}+p^{-2})/(q^2+p^2)$ allow us to replace $1/(q^2p^2)$ by $2/[q^2(q^2+p^2)]$.

Use $\mathbf q$, $\mathbf k_1$ and $-\mathbf k_3$ as variables. Each of the last two lies inside the unit sphere and is carried outside by adding $\mathbf q$. In cylindrical coordinates about $\mathbf q$, give them axial components $z_i-q/2$, squared radii $b_i$ and azimuths $\phi_i$, for $i=1,3$. The occupation factors require $b_i\ge0$ and
\begin{equation}
1-(z_i+q/2)^2<b_i<1-(z_i-q/2)^2 .
\end{equation}
So $z_i$ ranges over an interval of length $D=\min(2,1+q/2)$, and $b_i$ over one of length $h_i=\min[2qz_i,\,1-(z_i-q/2)^2]$. In terms of cell coordinates $u_1,\dots,u_9$, put
\begin{equation}
q=\frac{u_1}{1-u_1},\quad z_1=1+\frac q2-Du_2,\quad b_1=1-\left(z_1-\frac q2\right)^2-h_1u_4,\quad \phi_1=2\pi u_6,
\end{equation}
and likewise $z_3,b_3,\phi_3$ with $u_3,u_5,u_7$. The coordinates $u_8,u_9$ cover the directions of $\mathbf q$ uniformly, and the integrand does not depend on them. Then $\Delta=q(z_1+z_3)$ and
\begin{equation}
p^2=(z_1+z_3)^2+b_1+b_3+2\sqrt{b_1b_3}\cos(\phi_1-\phi_3).
\end{equation}
Each hole contributes the Jacobian $\pi Dh_i$, and $d^3q/q^2$ contributes $4\pi(1+q)^2$. Therefore $X$ is the average over the cell of
\begin{equation}
w=\frac{8\pi^3(1+q)^2D^2h_1h_3}{(q^2+p^2)\,q\,(z_1+z_3)} .
\end{equation}
From $h_1h_3\le q^2(z_1+z_3)^2$ and $p\ge z_1+z_3$ we get $w\le4\pi^3(1+q)^2D^2$. At large $q$, the bounds $h_i\le1$ and $z_1+z_3\ge q-2$ make $w$ of order $q^{-2}$. So $w$ is bounded, and its variance is finite.

For a reproducible sample, take the quasi-random points whose $m$th coordinate is the fractional part of $n\sqrt{P_m}$, where $P_m$ is the $m$th prime and $n=1,\dots,N$. These square roots and 1 are rationally independent, and $w$ is bounded and continuous almost everywhere. By Weyl's equidistribution theorem the sample mean $\bar w$ converges to $X$.

\begin{center}
\begin{tabular}{rccc}
$N$ & $\bar w$ & $3\bar w/(32\pi^5)$ (hartree) & deviation from \eqref{result} (\%)\\
\hline
100 & $74.7$ & $0.0229$ & $-5.4$\\
500 & $80.3$ & $0.0246$ & $1.7$\\
1000 & $78.6$ & $0.0241$ & $-0.5$
\end{tabular}
\end{center}

Estimated from the first 100 points, the standard deviation of $w$ is $108$, which for 1000 independent random points corresponds to a standard error of $0.0010$ hartree. The largest sample gives $\varepsilon_{2x}\approx0.0241$ hartree, against $0.0242$ hartree from the closed form.